# How warm must a surface be to stay free of ammonium chloride?

## The question

In nitride deposition from a metal chloride and ammonia, ligand exchange replaces chlorine on the metal by a nitrogen-containing group and releases HCl. If this HCl meets unused ammonia on a cool surface, the two gases can combine into solid ammonium chloride. Suppose each gas has a partial pressure of 1 mbar at the surface. Below what temperature can the solid form, how does that temperature scale with the pressures, and how far can an estimate from room-temperature data be trusted?

## What decides whether the solid can form

Write the reaction in the direction of dissociation:

$$\mathrm{NH_4Cl(s)} \rightleftharpoons \mathrm{NH_3(g)}+\mathrm{HCl(g)} .$$

All reaction quantities below refer to this direction, per mole of solid. The gases are taken as ideal and the solid as pure and bulk, with a flat surface. The standard pressure is $p_0=1$ bar $=1000$ mbar.

At constant temperature the chemical potential of a pure ideal gas changes with pressure as $d\mu=V_m\,dp$, where the molar volume is $V_m=RT/p$. Integrating from $p_0$ to $p$ gives

$$\mu(T,p)=\mu^\circ(T)+\int_{p_0}^{p}\frac{RT}{p'}\,dp'=\mu^\circ(T)+RT\ln\frac{p}{p_0}.$$

In an ideal mixture the same expression holds with $p$ as the partial pressure. For the solid, the molar volume is so small that its pressure term is neglected, and $\mu_s=\mu_s^\circ(T)$.

When one mole of solid dissociates, the Gibbs energy changes by

$$\Delta G=\mu_{\mathrm{NH_3}}+\mu_{\mathrm{HCl}}-\mu_s
=\Delta G^\circ+RT\ln\frac{p_{\mathrm{NH_3}}}{p_0}+RT\ln\frac{p_{\mathrm{HCl}}}{p_0}.$$

The two logarithms add to the logarithm of a product. With

$$Q=\frac{p_{\mathrm{NH_3}}\,p_{\mathrm{HCl}}}{p_0^2},\qquad \Delta G^\circ=\Delta H-T\Delta S,$$

the result is

$$\Delta G=\Delta H-T\Delta S+RT\ln Q=\Delta H-T\left(\Delta S-R\ln Q\right).$$

A process at fixed temperature and pressure can run by itself if it lowers the Gibbs energy. Condensation is the reverse of dissociation and changes the Gibbs energy by $-\Delta G$, so the solid can grow when $\Delta G>0$.

Now hold $\Delta H$ and $\Delta S$ at their 298 K values. If $\Delta S-R\ln Q$ is positive, $\Delta G$ falls linearly with temperature and crosses zero once, at

$$T^*=\frac{\Delta H}{\Delta S-R\ln Q}.$$

Below $T^*$ the solid can grow; above it, the solid tends to dissociate. The enthalpy in the numerator measures the energy released on condensation. The denominator is the entropy lost when the gases, at their actual pressures, become a solid. Dilute gases have more entropy to lose, so they must be colder before they condense.

## The size of the threshold

The inputs are tabulated standard values at 298 K, rounded to whole units.

| Species | $\Delta_fH^\circ$ (kJ/mol) | $S^\circ$ (J/(mol K)) |
|---|---:|---:|
| NH₄Cl(s) | −314 | 95 |
| NH₃(g) | −46 | 193 |
| HCl(g) | −92 | 187 |

Products minus reactant gives

$$\Delta H=-46-92-(-314)=176\ \text{kJ/mol},$$

$$\Delta S=193+187-95=285\ \text{J/(mol K)}.$$

Both are positive: breaking up the solid costs energy, and turning one mole of solid into two moles of gas creates entropy.

At 1 mbar each, $Q=(1/1000)^2=10^{-6}$ and $\ln Q=-13.816$. Hence

$$-R\ln Q=8.3145\times13.816=114.9\ \text{J/(mol K)},$$

$$T^*=\frac{176\,000}{285+114.9}\ \text{K}=\frac{176\,000}{399.9}\ \text{K}\approx 440\ \text{K},$$

or 167 °C. Expressed in Torr, the pressure of each gas is 0.75 Torr. The low pressure contributes more than a quarter of the denominator. Without it, at 1 bar of each gas, the same formula would give $176\,000/285\approx618$ K.

## Does carrier gas or depletion change the answer?

Growth of the solid removes both gases, which might seem to make the threshold depend on how much gas is present. To see that it does not, take a closed mixture at fixed total pressure $P$, containing $a$ moles of NH₃, $b$ moles of HCl and $N$ moles of gas in total, inert carrier included. The partial pressures are $aP/N$ and $bP/N$, so

$$\ln Q=\ln a+\ln b-2\ln N+2\ln\frac{P}{p_0}.$$

When $dx$ moles of solid form, $a$ and $b$ each fall by $dx$ and $N$ falls by $2\,dx$. Therefore

$$\frac{d\ln Q}{dx}=-\frac1a-\frac1b+\frac4N .$$

The first two terms can be compared with the third. Since $(a-b)^2\ge0$, we have $(a+b)^2\ge4ab$, and dividing by $ab(a+b)$ gives

$$\frac1a+\frac1b=\frac{a+b}{ab}\ge\frac{4}{a+b}\ge\frac4N ,$$

where the last step uses $N\ge a+b$. Thus $Q$ cannot rise as the solid forms. A mixture that starts above $T^*$, where condensation raises the Gibbs energy, gains nothing by condensing further. The onset is fixed by the initial partial pressures.

A direct numerical minimization of the total Gibbs energy over the amount of solid tests this. Two mixtures with 1 mbar of each reactive gas, one with 8 mbar and one with 998 mbar of carrier, both begin to form solid at 440.14 K. So does a mixture with 10 mbar of NH₃, 0.1 mbar of HCl and 8 mbar of carrier. The decimals show the agreement of the two calculations, not the accuracy of the data.

The last mixture shows that the threshold depends on the product of the two pressures. Cutting HCl tenfold does not help if ammonia rises tenfold. In this ideal-gas model, carrier gas has no effect at fixed partial pressures; if adding it dilutes the reactive gases, it lowers $T^*$ through $Q$.

## How the threshold scales with pressure

Inverting the formula for $T^*$ gives

$$\frac1{T^*}=\frac{\Delta S}{\Delta H}-\frac{R}{\Delta H}\ln Q .$$

The reciprocal temperature is linear in the logarithm of the pressure product. For equal pressures $p$, $\ln Q=2\ln(p/p_0)$. Differentiating both sides with respect to $\ln p$,

$$-\frac1{T^{*2}}\frac{dT^*}{d\ln p}=-\frac{2R}{\Delta H}
\quad\Longrightarrow\quad
\frac{dT^*}{d\ln p}=\frac{2RT^{*2}}{\Delta H}.$$

Here this is $2\times8.3145\times440.1^2/176\,000=18.3$ K for each factor of $e$. Doubling both pressures therefore raises the threshold by about $18.3\times\ln2\approx13$ K. If one pressure alone changes, the factor 2 is absent and the effect is half as large.

Over whole decades the change is no longer small, so the full formula is needed:

- 0.01 mbar of each gas: 369 K
- 0.1 mbar of each gas: 402 K
- 1 mbar of each gas: 440 K
- 10 mbar of each gas: 487 K

Taken before rounding, the steps widen from 32 K to 47 K because the slope grows as $T^{*2}$. The dependence is weak in one sense: a thousandfold rise in both pressures raises the absolute temperature by about a third. For a heated pipe, though, a step of some 40 K per decade is a substantial change of set point.

The value at 10 mbar needs a reservation. Solid ammonium chloride changes its crystal structure at roughly 460 K. The result at 1 mbar lies below this, so the room-temperature form is the relevant one. The 487 K value, and still more the 618 K value at 1 bar, extrapolate the data of that form beyond its range, and both come out too low. The heat-capacity correction derived below, with $\Delta C_p$ between −20 and −40 J/(mol K), raises them to 490–493 K and 627–638 K. The form that is stable above the structural change has the lower Gibbs energy there, which raises the threshold a little further.

## How much condenses on a colder wall?

The threshold says where condensation becomes possible. Below it, the solid grows as long as $\Delta G>0$. Equal amounts of the two gases without carrier, held at fixed total pressure, keep $Q$ constant and condense completely. In the other cases $Q$ falls as the solid forms, and the amount that can condense follows from letting the solid grow until $\Delta G=0$:

$$RT\ln Q_{\rm eq}=-(\Delta H-T\Delta S).$$

If the gases start at equal pressures they stay equal, since they are consumed one to one. Then $Q_{\rm eq}=(p_{\rm eq}/p_0)^2$, and halving the logarithm gives

$$p_{\rm eq}=p_0\exp\left[-\frac{\Delta H-T\Delta S}{2RT}\right]
=p_0\exp\left[\frac{\Delta S-\Delta H/T}{2R}\right].$$

For a wall at 400 K, $\Delta H/T=440$ J/(mol K), and

$$p_{\rm eq}=1000\ \text{mbar}\times\exp\left[\frac{285-440}{2\times8.3145}\right]\approx0.090\ \text{mbar}.$$

With 998 mbar of carrier the total amount of gas hardly changes, so the condensed fraction is close to $1-0.090=0.91$. The minimization gives the same residual pressure and a condensed fraction of 91 %. A wall only 40 K below the threshold can thus capture most of both gases, if they stay in contact with it long enough.

Unequal pressures behave differently. Take 10 mbar of NH₃ and 0.1 mbar of HCl at the same wall, again with ample carrier. At most 0.1 mbar of each can be consumed, so ammonia remains near 10 mbar. The equilibrium product is $0.090^2\approx0.008$ mbar², which leaves about $0.008/10=0.0008$ mbar of HCl. The scarce gas is almost entirely removed, while the abundant one is barely touched. The two mixtures have the same onset but deposit different amounts: the scarce gas limits the yield.

## How far can the constant data be trusted?

Any small error $\delta G$ in the Gibbs energy of dissociation moves the threshold. Near $T^*$, $\Delta G$ has the slope $-(\Delta S-R\ln Q)$, so the new zero satisfies

$$\delta G-(\Delta S-R\ln Q)\,\delta T=0
\quad\Longrightarrow\quad
\delta T=\frac{\delta G}{\Delta S-R\ln Q}.$$

In the example, 400 J/mol corresponds to 1 K. This one conversion sizes all the following effects.

**Heat capacity.** The enthalpy and entropy were held fixed over a span of 142 K. With heat capacities of 35, 29 and 84 J/(mol K) for NH₃, HCl and the solid, the difference is $\Delta C_p=35+29-84=-20$ J/(mol K). If it is constant, integrating $d\Delta H=\Delta C_p\,dT$ and $d\Delta S=\Delta C_p\,dT/T$ from $T_0=298.15$ K gives

$$\delta H=\Delta C_p(T-T_0),\qquad \delta S=\Delta C_p\ln\frac{T}{T_0},$$

$$\delta G=\delta H-T\,\delta S=\Delta C_p\left[(T-T_0)-T\ln\frac{T}{T_0}\right].$$

At 440.1 K the two terms in the bracket are 142 K and 171 K. Taken alone, the enthalpy correction would lower the threshold by about 7 K and the entropy correction would raise it by nearly 9 K. Together they leave $\delta G=589$ J/mol, a rise of $589/399.9\approx1.5$ K. Solving for the threshold with the integrated heat capacities also gives 1.5 K. This cancellation is why constant 298 K data serve so well here. The bracket vanishes at $T_0$, and so does its derivative, $-\ln(T/T_0)$, so the error starts only at second order in $T-T_0$.

The solid's heat capacity is not truly constant. As a trial of the sensitivity, doubling $\Delta C_p$ to −40 J/(mol K) gives a rise of 3.1 K.

**Rounded inputs.** Each reaction value combines three entries, each of which may be off by half a unit through rounding. In the worst case the enthalpy is wrong by 1.5 kJ/mol, which shifts the threshold by 3.8 K, and the entropy by 1.5 J/(mol K), which shifts it by 1.7 K. Errors in the underlying measurements come in addition.

The gas entropies can be checked independently. Molecular geometries and harmonic frequencies were computed at the RHF/6-31G(d) level, and the entropies of translation, rigid rotation and vibration were added. This gives 192.0 J/(mol K) for NH₃ and 186.6 J/(mol K) for HCl, against the inputs 193 and 187. Using the computed values moves the threshold to 441.7 K. This level omits electron correlation and anharmonic motion, so it is a check and not a better value. It says nothing about the solid's entropy or the formation enthalpies, which remain accepted inputs.

**Small particles.** Adding material to a small crystal also enlarges its surface. For a sphere of radius $r$, the volume is $\tfrac43\pi r^3$ and the area is $A=4\pi r^2$. Adding $dn$ moles of molar volume $V$ gives $V\,dn=4\pi r^2dr$, while $dA=8\pi r\,dr$. Hence

$$\gamma\frac{dA}{dn}=\gamma\,\frac{8\pi r\,V}{4\pi r^2}=\frac{2\gamma V}{r}.$$

Growth now requires $\Delta G>2\gamma V/r$, which lowers the threshold. Take a rough surface energy $\gamma=0.1$ J/m², the same for all faces, and a rough density of 1.5 g/cm³, so that $V=35.7$ cm³/mol. For $r=10$ nm the cost is about 0.71 kJ/mol and the shift is −1.8 K. It scales as $1/r$, so at 1 nm it would be about −18 K, although a bulk surface energy is doubtful for so small a crystal. The first crystals may therefore need a surface noticeably colder than $T^*$, whereas an existing deposit of large crystals can keep growing right up to it. The sign follows the curvature of the free surface: in a narrow crevice whose walls the solid wets, that surface is concave, the term changes sign and the threshold rises slightly.

**Non-ideal gases.** To first order in pressure, a second virial coefficient $B$ adds $Bp$ to the chemical potential of a gas. Two gases with a rough $|B|$ of 200 cm³/mol at 1 mbar shift the threshold by about $2|B|p/(\Delta S-R\ln Q)\approx10^{-4}$ K. This figure holds without carrier and leaves out the mutual coefficient of the two gases; one of the same size would double it. Interactions with a carrier scale with the total pressure, so with the same rough $|B|$ about 1 bar of carrier raises the shift to about 0.1 K, which is still negligible. The neglected pressure term of the solid is at most $V p_0\approx3.6$ J/mol below 1 bar, or about 0.01 K. The attraction between NH₃ and HCl could make their mutual coefficient larger, but even a thousandfold increase would give only 0.1 K.

For a bulk deposit, the heat-capacity correction and the rounding errors amount to a few kelvin each, and gas non-ideality is negligible. The estimate is therefore best stated as about 440 K, with the last digit uncertain.

## What this means for an exhaust line

A partial pressure of 1 mbar for both gases is a rough, round value for a low-pressure deposition process, not a property of any one tool. The pressures may also be neither steady nor well known. In atomic layer deposition the metal chloride and ammonia are pulsed separately, so the pressures of NH₃ and HCl vary during each cycle. The two gases can still meet: the ammonia pulse itself releases HCl by ligand exchange, and gas from separate pulses can mix downstream. If they overlap at 0.1 mbar each, the model's threshold drops by 38 K. If a pump compresses the mixture to 10 mbar each, it rises by 47 K, with the reservation about crystal structure made above. Compression can go further: the mixture with 8 mbar of carrier, discharged at about 1 bar without dilution, reaches about 100 mbar of each gas, for which the formula extrapolates to about 544 K; the heat-capacity correction with $\Delta C_p$ between −20 and −40 J/(mol K) raises this to 550–555 K. These shifts are much larger than those from heat capacity or rounding.

For a surface that sees nominally 1 mbar of each gas, a wall temperature above 440 K plus a margin avoids bulk ammonium chloride within this model. Adding the worst rounding errors, 3.8 K and 1.7 K, to the 3.1 K heat-capacity trial gives about 9 K. A possible factor of two in both pressures adds another 13 K. The sum is about 22 K, and about 23 K when all are applied together, so a margin of some 25 K covers these items, but not measurement errors in the tabulated data. The combined worst case, about 463 K, lies just above the structural change of the solid, so it slightly extrapolates the data of the room-temperature form. Where the partial pressures are the same along the line, it must hold at the coldest spot. Where they vary, each section must be compared with its own threshold: a wall at 450 K with 1 mbar of each gas lies above its nominal threshold, though inside the margin just given, while a hotter wall at 470 K with 10 mbar of each can grow solid. Other solids, such as compounds of the metal chloride with ammonia, have thresholds of their own and are not covered.

Falling below the threshold does not guarantee a deposit. Thermodynamics gives no rate, and gas that passes quickly may leave before it reacts. Keeping the two gases apart lowers the threshold, because $Q$ tends to zero when either pressure does, but it does so only through $\ln Q$. With 1 mbar of NH₃, setting $\Delta G=0$ shows that HCl must stay below about 0.008 mbar for a wall at 400 K, about $4\times10^{-6}$ mbar at 350 K and about $10^{-10}$ mbar at room temperature; rounding of the inputs alone can move each of these limits by about a factor of two. Separation alone therefore cannot be relied on to keep a cold wall clean. The numerical output below gives the main values used here; the others follow from the formulas in the text.

## Numbers as computed

```
INPUTS (rounded tabulated 298.15 K data)
NH4Cl: Hf -314 kJ/mol, S 95 J/(mol K), Cp 84 J/(mol K)
NH3: Hf -46 kJ/mol, S 193 J/(mol K), Cp 35 J/(mol K)
HCl: Hf -92 kJ/mol, S 187 J/(mol K), Cp 29 J/(mol K)
pressure of each gas: 1.0 mbar = 0.75 Torr
RESULT
dissociation enthalpy: 176 kJ/mol
dissociation entropy: 285 J/(mol K)
gas constant: 8.3145 J/(mol K)
pressure quotient Q: 1.0e-06
ln Q: -13.816
-R ln Q: 114.9 J/(mol K)
dS - R ln Q: 399.9 J/(mol K)
onset temperature: 440.1 K = 167 deg C
ONSET FROM GIBBS ENERGY MINIMIZATION
1 and 1 mbar, 8 mbar carrier: 440.14 K
1 and 1 mbar, 998 mbar carrier: 440.14 K
10 mbar NH3 and 0.1 mbar HCl: 440.14 K
OTHER PRESSURES AND A COLD WALL
onset at 0.01 mbar of each gas: 369 K
onset at 0.1 mbar of each gas: 402 K
onset at 10 mbar of each gas: 487 K
dT/dln p, both pressures together: 18.3 K
wall temperature: 400 K
equilibrium pressure of each gas at wall: 0.090 mbar
same from minimization: 0.090 mbar
condensed fraction, 998 mbar carrier: 91 %
GAS DATA CHECK, RHF/6-31G(d), 298.15 K
NH3: S 192.0, Cp 34.3 J/(mol K)
HCl: S 186.6, Cp 29.1 J/(mol K)
onset with computed gas entropies: 441.7 K
NEGLECTED EFFECTS ON THE ONSET
heat capacity difference: -20 J/(mol K)
its Gibbs energy change at onset: 589 J/mol
its shift, estimate: +1.47 K
its shift, integrated: +1.50 K
shift with doubled difference: +3.07 K
particle radius: 10 nm
rough surface energy: 0.1 J/m^2
rough solid density: 1.5 g/cm^3
molar volume: 35.7 cm^3/mol
surface cost: 713 J/mol
particle shift: -1.8 K
rough virial coefficient size: 200 cm^3/mol
non-ideality shift, size: 1e-04 K
enthalpy rounding, 1.5 kJ/mol: 3.8 K
entropy rounding, 1.5 J/(mol K): 1.7 K
rough structural change of solid: 460 K
```
